# Boron Partition Across a Coherent Silicon/Silicon-Germanium Interface

A diffusion solver that ignores the electric field and makes boron concentration continuous at a Si/SiGe interface drives the two sides towards equal concentrations. For the 20 % Ge layer treated below, the model instead gives an equilibrium concentration in the layer about 2.3 times that in the silicon. The opposite error is to impose this plateau ratio as a jump at the interface while also solving Poisson's equation. The electric field is then counted twice. The cure is to know which part of the ratio belongs to the interface plane and which to the space charge around it.

## 1. Result and conventions

A coherent Si$_{1-x}$Ge$_x$ layer (L) lies in thick, stress-free silicon (S). Boron is substitutional, dilute and fully ionised as B$^-$, with density $N$. Electrons and holes, with densities $n$ and $p$, obey Boltzmann statistics. The potential is $\phi$, $e>0$, and $\Delta\phi=\phi_L-\phi_S$. The plateau ratio, taken several screening lengths from the interface, is

$$
m=\frac{N_L}{N_S}=
\underbrace{(1-x)\left(1-x+xe^{-w/kT}\right)^4}_{\text{chemical}}\;
\underbrace{e^{-W/kT}}_{\text{strain}}\;
\underbrace{e^{e\Delta\phi/kT}}_{\text{Fermi level}} .
\tag{1}
$$

Here $w$ is a bond energy and $W$ a strain energy, both defined below. The potential step is fixed by charge neutrality. Let $s$ be the product of the chemical and strain factors, and let

$$
v=\frac{N_{v,L}}{N_{v,S}}e^{\Delta E_v/kT},\qquad K=sv,
\tag{2}
$$

where $N_v$ is the valence-band effective density of states and $\Delta E_v$ the amount by which the valence edge is higher in the layer at equal $\phi$. Then

$$
m=\frac{K\,p_S}{\sqrt{n_{i,L}^2+K N_S p_S}},\qquad
p_S=\frac{N_S}{2}+\sqrt{\frac{N_S^2}{4}+n_{i,S}^2}.
\tag{3}
$$

## 2. Which potential is equal

A coherent crystal without site creation has a fixed number of sites on each side. A boron atom can enter the layer only if a host atom leaves. Germanium is taken as frozen in number, so the net exchange is B for Si. At equilibrium the free energy does not change when B$^-$ moves from S to L and Si moves back. The potential to equalise is therefore that of B$^-$ minus that of Si, including the electrostatic energy $-e\phi$ of the ion.

Suppose $n_k$ boron atoms occupy $M_k$ available sites of one kind, per unit volume. Stirling's formula gives the configurational free energy

$$
F_k=kT\left[n_k\ln\frac{n_k}{M_k}+(M_k-n_k)\ln\left(1-\frac{n_k}{M_k}\right)\right],
$$

$$
\frac{\partial F_k}{\partial n_k}=kT\ln\frac{n_k}{M_k-n_k}\simeq kT\ln\frac{n_k}{M_k}.
$$

The last form uses diluteness. In silicon all $n_{at}$ sites per volume are equivalent. In the layer, a silicon site is classified by its number $k$ of Ge neighbours, from 0 to 4. Measuring exchange energies from their value in silicon, equality of the potentials reads

$$
kT\ln\frac{N_S}{n_{at}}-e\phi_S
=kT\ln\frac{n_k}{M_k}+kw+W-e\phi_L .
\tag{4}
$$

## 3. Chemical contribution

With nearest-neighbour bond energies $E$, replacing Si by B on a site with $k$ Ge neighbours costs

$$
k(E_{BGe}-E_{SiGe})+(4-k)(E_{BSi}-E_{SiSi}).
$$

The same replacement in silicon costs $4(E_{BSi}-E_{SiSi})$. The difference is $kw$, with

$$
w=E_{BGe}+E_{SiSi}-E_{SiGe}-E_{BSi}.
\tag{5}
$$

A positive $w$ means that boron avoids Ge neighbours. This energy refers to the stress-free alloy, so it also absorbs the local relaxation around boron there.

For a random alloy,

$$
M_k=n_{at}(1-x)\binom4k x^k(1-x)^{4-k}.
$$

The difference in atomic density between the two materials is neglected here. Solving (4) for $n_k$ and summing,

$$
\frac{N_L}{N_S}=e^{(e\Delta\phi-W)/kT}(1-x)
\sum_{k=0}^{4}\binom4k\left(xe^{-w/kT}\right)^k(1-x)^{4-k}.
$$

The binomial theorem turns the sum into $(1-x+xe^{-w/kT})^4$, which proves (1). The prefactor $1-x$ counts the silicon sites that boron can take at fixed Ge content. It remains when $w=0$.

## 4. Strain compensation

Let $y$ be the boron site fraction in the layer. The relative excess of its stress-free lattice parameter over that of silicon is $f=\kappa x+\beta y$, with $\kappa>0$ for Ge and $\beta<0$ for the smaller boron atom. Coherence imposes the in-plane strain $\epsilon=-f$. For a (001) layer with normal strain $\epsilon_z$, the elastic energy density is

$$
u=\tfrac12C_{11}(2\epsilon^2+\epsilon_z^2)+C_{12}(\epsilon^2+2\epsilon\epsilon_z).
$$

The normal direction is free of stress, so $C_{11}\epsilon_z+2C_{12}\epsilon=0$ and $\epsilon_z=-2C_{12}\epsilon/C_{11}$. Substitution gives

$$
u=\left(C_{11}+C_{12}+\frac{2C_{12}^2}{C_{11}}-\frac{4C_{12}^2}{C_{11}}\right)\epsilon^2
=Mf^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
$$

With volume $\Omega$ per site, a layer of $\mathcal N$ sites and $n_B=\mathcal N y$ boron atoms has energy $\mathcal N\Omega M(\kappa x+\beta y)^2$. At fixed Ge number and fixed $\Omega$ and $M$, adding one boron atom costs

$$
\frac{\partial}{\partial n_B}\left[\mathcal N\Omega M(\kappa x+\beta y)^2\right]
=2\Omega M\beta(\kappa x+\beta y)
\;\longrightarrow\; W=2\Omega M\kappa x\beta
\tag{6}
$$

in the dilute limit. The product $x\beta$ is negative, hence $W<0$: a small atom relieves the compression that Ge produces. Silicon has no such term at this order because it is unstressed.

Strain also shifts the band edges. That effect sits in $\Delta E_v$ and the gap, so $W$ is the mechanical part of the influence of strain and not all of it.

## 5. Fermi-level contribution

The electron Fermi level $E_F$ is flat. The hole density is $p=N_v\exp[(E_v-E_F)/kT]$, and a positive potential lowers electron energies, so

$$
E_{v,L}-E_{v,S}=\Delta E_v-e\Delta\phi,\qquad
\frac{p_L}{p_S}=v\,e^{-e\Delta\phi/kT}.
$$

Therefore

$$
e^{e\Delta\phi/kT}=v\frac{p_S}{p_L},\qquad
N_Lp_L=sv\,N_Sp_S=K N_Sp_S .
\tag{7}
$$

The second relation is the mass-action law for transferring a boron ion together with a hole. The potential has cancelled because the pair is neutral.

Far from the interface each side is neutral: $p-n=N$ with $n=n_i^2/p$. Multiplying by $p$ gives $p^2-Np-n_i^2=0$. The positive root in silicon is the $p_S$ of (3). In the layer, (7) supplies the product directly:

$$
p_L^2=n_{i,L}^2+N_Lp_L=n_{i,L}^2+K N_Sp_S .
$$

Dividing $N_L=K N_Sp_S/p_L$ by $N_S$ gives (3). If the layer concentration is the known one, the same steps give

$$
N_S=\frac{N_Lp_L/K}{\sqrt{n_{i,S}^2+N_Lp_L/K}},\qquad
p_L=\frac{N_L}{2}+\sqrt{\frac{N_L^2}{4}+n_{i,L}^2}.
$$

**Low doping.** When $N_S\ll n_{i,S}$ and $K N_Sp_S\ll n_{i,L}^2$, the ratio becomes $m\to K n_{i,S}/n_{i,L}$. The bands alone set the potential step, and $m$ is proportional to $K$.

**High doping.** When $N_S\gg n_{i,S}$ and $K N_S^2\gg n_{i,L}^2$, $m\to\sqrt K$. The Fermi-level factor becomes $\sqrt K/s=\sqrt{v/s}$. It assists enrichment if $v>s$ and opposes it if $s>v$. This is a limit of the Boltzmann model, which itself fails once $p$ approaches $N_v$.

Between the limits, differentiate $\ln m$ at fixed $N_S$ and $n_i$:

$$
\frac{d\ln m}{d\ln K}=1-\frac{K N_Sp_S}{2(n_{i,L}^2+K N_Sp_S)}
=1-\frac{N_Lp_L}{2p_L^2}=1-\frac{N_L}{2p_L}.
\tag{8}
$$

The response falls from 1 to 1/2. Extra attraction brings negative ions into the layer, lowers $\phi_L$, and so makes the layer less attractive to further ions.

## 6. What to impose at the interface

The profile obeys $\varepsilon\phi''=-e(p-n-N)$, with boron itself following the potential. At the interface plane $\phi$ is continuous, so (4) gives a concentration jump of $s$. The remaining factor $m/s$ accumulates across the space charge on both sides. Two implementations follow:

- A solver that resolves the space charge imposes the jump $s$ and the band offset, and lets Poisson's equation produce the rest.
- A quasi-neutral solver imposes (3) between the two sides. This needs regions much wider than the screening length and diffusion slow enough for the space charge to stay in equilibrium.

The split between $s$ and $v$ depends on how energies are aligned. Suppose an interface dipole raises both the ion energy and the band edges of the layer by $\delta$. Then $s\to se^{-\delta/kT}$ and $v\to ve^{\delta/kT}$, while $K$, $n_{i,L}$ and $m$ stay the same. The ion energy and the band offset must therefore come from the same potential alignment. A plateau ratio alone cannot determine them separately.

## 7. Worked example

Take a 10 nm layer with $x=0.20$ between silicon regions at 1123 K, where $kT=0.0968$ eV, and $N_S=1.0\times10^{19}$ cm$^{-3}$. The parameters are rough values:

- Elasticity: $C_{11}=166$ GPa, $C_{12}=64$ GPa, $\Omega=0.020$ nm$^3$, $\kappa=0.042$, $\beta=-0.27$.
- Bands: $\Delta E_v=0.15$ eV, gaps 0.83 eV (S) and 0.66 eV (L), $N_v=2.20\times10^{20}$ and $1.32\times10^{20}$ cm$^{-3}$. With conduction-band densities $2.00\times10^{20}$ and $1.40\times10^{20}$ cm$^{-3}$, $n_i=2.88\times10^{18}$ and $4.49\times10^{18}$ cm$^{-3}$.
- Bonds: $w=0.04$ eV, the least certain input.

**Chemical factor.** $0.800\times(0.8+0.2e^{-0.04/0.0968})^4=0.800\times0.755=0.604$. An average over explicit bond energies on a random diamond lattice agrees with the formula within its sampling error of about 0.001.

**Strain factor.** The moduli give $M=180.7$ GPa and $\Omega M=22.55$ eV. The misfit is 0.84 % and the in-plane stress $-1.52$ GPa. Hence

$$
W=2(22.55)(0.0084)(-0.27)=-0.102\ \text{eV},\qquad e^{-W/kT}=2.88 .
$$

Numerical minimisation of the elastic energy over the normal strain gives the same $W$.

**Ratio.** These factors give $s=1.739$. With $v=0.6\,e^{0.15/0.0968}=2.827$, $K=4.917$. Neutrality in silicon gives $p_S=1.077\times10^{19}$ cm$^{-3}$, and

$$
p_L=\sqrt{(4.491\times10^{18})^2+4.917(1.0\times10^{19})(1.077\times10^{19})}
=2.345\times10^{19}\ \text{cm}^{-3}.
$$

Thus $N_L=K N_Sp_S/p_L=2.26\times10^{19}$ cm$^{-3}$ and $m=2.26$. The Fermi-level factor is $2.827\times1.077/2.345=1.30$. As equivalent energies $kT\ln(\cdot)$, the chemical, strain and Fermi-level parts are $-0.049$, $+0.102$ and $+0.025$ eV.

Two independent calculations test this result. Minimising the total free energy of two neutral regions at fixed total boron gives 2.2585, as does Poisson's equation for a thick layer. With a 0.05 eV dipole the Poisson ratio is unchanged, while $e\Delta\phi$ rises from 0.025 to 0.075 eV.

**Effect of doping.** For $N_S=10^{17}$, $10^{18}$, $10^{19}$ and $3\times10^{19}$ cm$^{-3}$, $m$ is 3.10, 2.77, 2.26 and 2.22. The limits are 3.15 and 2.22. These are Boltzmann values. At $3\times10^{19}$ cm$^{-3}$, $p_L$ is already about half of $N_v$ in the layer, and Fermi–Dirac statistics give 2.09 instead of 2.22. At $10^{19}$ cm$^{-3}$ the response (8) is 0.52, close to the square-root regime. Setting $W=0$ with all band parameters held fixed therefore lowers $m$ to 1.29, a factor of 1.75, although the strain factor itself is 2.88.

**Effect of the field.** The screening lengths are 1.70 nm in silicon and 1.16 nm in the layer. The 10 nm layer reaches a ratio of 2.25 at its middle and averages about 2.2, so the plateau formula serves well here. Imposing 2.26 instead of 1.74 as the jump in a Poisson solver would replace $K$ by $2.26\times2.827\approx6.4$, and (3) would then give a plateau of about 2.6.

## 8. Errors of the model and the real case

**Bound holes.** The largest correction estimated here comes from neutral boron, provided the hole stays bound. If a hole binds with energy $E_a$ and degeneracy 4, then $N^0=4e^{E_a/kT}N^-p/N_v$. By (7) the neutral species has the ratio $K N_{v,S}/N_{v,L}=8.2$, without the square-root reduction. With $E_a=45$ meV on both sides, the total boron ratio becomes 3.49 at the same total $N_S$. Degeneracy 4 is kept in the layer too, although strain splits the valence band there; degeneracy 2 in the layer would give 2.65. The estimate also keeps the binding of an isolated acceptor, although the screening lengths are only 1 to 2 nm. A hydrogenic acceptor with 45 meV binding has a radius of about 1.4 nm. In a screened Coulomb potential with these screening lengths it binds by only about 4 meV in silicon and hardly at all in the layer, so 3.49 is best read as an upper estimate.

**Coulomb correlation.** A charge $\pm e$ sees the potential $\mp e/(4\pi\varepsilon\lambda)$ of its own screening cloud, where $\lambda^2=\varepsilon kT/[e^2(p+n+N)]$. Charging it gradually gives the free energy $-e^2/(8\pi\varepsilon\lambda)$. For an ion and a hole, at the densities of Section 7, the difference between layer and silicon is $-0.034$ eV, which raises $m$ to about 2.7. The added boron and holes shorten $\lambda$ in the layer; repeating the calculation until the densities are consistent gives $-0.048$ eV and $m\approx2.9$. The interaction energy at distance $\lambda$ is about $kT$, so this weak-coupling estimate gives a size and no more. It describes partly the same attraction as hole binding, and the two corrections should not be added.

**Smaller terms.** Fermi–Dirac statistics for the holes lower $m$ to 2.21. Boron's self-stress and site crowding lower it by 0.5 %. The elastic moduli used are room-temperature values and soften on heating; lowering both by 10 % reduces $|W|$ by 0.010 eV and $m$ to 2.14. The layer's atomic volume is 1.5 % larger, which lowers $N_L$ by about that fraction at a given site fraction.

A measured $\beta$ may also include lattice strain caused by the hole, which belongs to the band term. Minimising the elastic energy plus a hole energy linear in strain gives a contribution of magnitude $|a_v|/[(C_{11}+2C_{12})\Omega]$ per hole site fraction, where $a_v$ is the shift of the valence edge per unit relative volume change. For $|a_v|=2$ eV, $W$ shifts by 0.021 eV. If the shift weakens the attraction, $m=2.02$; by (8), the opposite sign raises $m$ by a similar fraction.

**Bond energy.** At fixed $N_S$ and other inputs, $w=0$ gives $m=2.61$ and $w=-0.04$ eV gives 3.19. Varied one at a time, this input and the corrections above span about 2.0 to 3.5. The band inputs matter too. With the gaps fixed, $\Delta E_v=0.12$ and 0.18 eV give $m=1.92$ and 2.65, and replacing the $N_v$ ratio of 0.6 by 0.5 or 0.8 gives 2.06 or 2.61. Several such changes acting together could widen the range further. The example therefore shows enrichment by a factor of a few and is not a three-digit prediction.

**Real layers.** The composition, thickness and doping of the layer resemble those of boron-doped SiGe bases of bipolar transistors. There the neighbouring silicon is n-type, so its donors must enter the neutrality condition. Relation (7) still holds, but (3) does not apply unchanged. Equilibrium is a further assumption that can fail. With a rough boron diffusivity of $3\times10^{-16}$ cm$^2$/s, diffusion over half the layer takes $(5\times10^{-7}\ \text{cm})^2/D\approx830$ s. A much shorter anneal at this temperature leaves a ratio that depends on the initial profile. If boron starts uniform, the ratio starts at 1 rather than 2.26. Even after 830 s only the silicon beside the layer is near balance with it, because the boron that enters the layer depletes its surroundings. With the same constant $D$ on both sides and the ratio 2.26 imposed at the interface, the layer then holds about 2.2 times the adjacent concentration but only 1.4 times the distant one. The latter ratio is still about 2.0 after $4\times10^4$ s. With a rough Ge diffusivity of $3\times10^{-18}$ cm$^2$/s, Ge moves about $\sqrt{Dt}=0.5$ nm in the same 830 s, so treating it as frozen is reasonable for the layer interior on that time scale, although this motion blurs the interface. In $4\times10^4$ s it moves about 3.5 nm, and a 10 nm layer can no longer be treated as fixed.

Coherence is the other condition. A rough balance between misfit force and dislocation line tension puts the critical thickness of an uncapped layer near 12 nm, close to the 10 nm used here. That value applies before the layer is covered. A layer buried under thick silicon needs misfit dislocations at both interfaces, and the same balance then gives roughly 28 nm. If a layer relaxes, $W$, $\Delta E_v$ and the gap all change. Setting $W=0$ alone does not describe it.

## Computed values

```
T = 1123 K, kT = 0.0968 eV, x = 0.20
boron in Si = 1.00e+19 cm^-3, sites = 5.0e+22 cm^-3
C11, C12 = 166, 64 GPa; M = 180.7 GPa
kappa = 0.042, beta = -0.27, Omega = 0.020 nm^3
Omega*M = 22.55 eV, misfit = 0.84 %
layer in-plane stress = -1.52 GPa
B-Ge bond exchange energy w = 0.040 eV
valence offset = 0.15 eV; gaps S, L = 0.83, 0.66 eV
Nv S, L = 2.20e+20, 1.32e+20 cm^-3
Nc S, L = 2.00e+20, 1.40e+20 cm^-3
n_i S, L = 2.879e+18, 4.491e+18 cm^-3
strain energy W = -0.1023 eV (numerical -0.1023 eV)
site factor = 0.800, bond factor = 0.7554
chemical factor = 0.6044 (lattice 0.6045)
strain factor = 2.8778
Fermi-level factor = 1.2986
kT ln(chemical) = -0.0487 eV
kT ln(strain) = 0.1023 eV
kT ln(Fermi) = e*dphi = 0.0253 eV
s (jump at the plane) = 1.7392, v = 2.8270, K = 4.9166
holes S, L = 1.077e+19, 2.345e+19 cm^-3
RATIO m = 2.2585, boron in layer = 2.258e+19 cm^-3
m from free-energy minimum = 2.2585 at 1.000e+19 cm^-3
m from Poisson, thick layer = 2.2585
boron in Si 1e+17 cm^-3: m = 3.098, Fermi = 1.782
boron in Si 1e+18 cm^-3: m = 2.766, Fermi = 1.591
boron in Si 1e+19 cm^-3: m = 2.258, Fermi = 1.299
boron in Si 3e+19 cm^-3: m = 2.222, Fermi = 1.278
limits of m: low doping 3.152, high doping 2.217
d ln m/d ln K = 0.5183 (numerical 0.5183)
m with W = 0: 1.288
m with w = -0.04 eV: 3.186
m with w = 0.00 eV: 2.610
dipole 0.05 eV: Poisson m = 2.2585, e*dphi = 0.0753 eV
screening lengths S, L = 1.70, 1.16 nm
10 nm layer: m middle 2.252, mean 2.205
m with degenerate holes = 2.209
m with unscreened bound holes (45 meV) = 3.489
Coulomb correlation -0.0343 eV: m = 2.712
self-stress and crowding change m by -0.46 %
hole lattice part (2 eV potential) 0.0206 eV: m = 2.021
atomic volume increase in layer = 1.49 %
critical thickness, uncapped layer = 11.7 nm
rough D of B, Ge = 3e-16, 3e-18 cm^2/s
boron time over half layer = 833 s
Ge diffusion length in that time = 0.50 nm
```
